# Why germanium dioxide films on germanium lose GeO during annealing: a program that tests the result

```python
"""
Result under test: a GeO2 film on Ge loses GeO because Ge + GeO2 <-> 2 GeO
holds a high monoxide activity at the buried interface, and the resulting
oxygen deficiency diffuses to the surface and leaves as GeO vapour:
    flux J = N*theta*D*(1 - p_gas/p_eq)/(L + Ls)
    L^2 + 2*Ls*L = L0^2 + 2*Ls*L0 - theta*D*t    (for p_gas = 0)
N      GeO2 units per volume         theta  interface deficiency per GeO2 unit
D      diffusivity of deficiency     L, L0  film thickness now and at start
Ls     D / (surface release velocity), a length
p_eq   GeO pressure in equilibrium with Ge and GeO2
Energies in eV, lengths in nm, times in s, temperatures in K, unless noted.
All material parameters are rounded model inputs of rough realistic size.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

K_EV = const.k / const.e
P_STANDARD = 1.0e5                      # Pa
MASS_GE, MASS_O = 72.63, 15.999         # atomic mass units
mass_geo = (MASS_GE + MASS_O) * const.atomic_mass
mass_o2 = 2 * MASS_O * const.atomic_mass
density_oxide = 3.6                     # g/cm3
N = density_oxide * const.N_A / (MASS_GE + 2 * MASS_O) * 1e-21   # nm^-3
N_GE = 44.0                             # Ge atoms per nm3 of substrate

H1, S1 = 2.4, 1.95e-3      # 1/2 Ge + 1/2 GeO2 -> GeO(g): eV, eV/K
H2, S2 = 5.3, 2.90e-3      # GeO2 -> GeO(g) + 1/2 O2(g): eV, eV/K
THETA0, H_FORM = 50.0, 0.8 # deficiency at interface: prefactor, eV
D0, H_MOVE = 1.0e11, 1.4   # diffusivity: nm2/s, eV
STICK = 1.0e-3             # sticking probability of GeO
E_TOTAL = H_FORM + H_MOVE
T_EX, L_EX, RAMP = 873.0, 20.0, 0.5


def p_interface(T):
    """GeO pressure over Ge + GeO2, in bar."""
    return np.exp(S1 / K_EV - H1 / (K_EV * T))


def k_decomposition(T):
    return np.exp(S2 / K_EV - H2 / (K_EV * T))


def p_without_ge(T, ratio):
    """GeO pressure over GeO2 alone, in bar; ratio = p_O2/p_GeO."""
    return (k_decomposition(T) / np.sqrt(ratio)) ** (2 / 3)


def theta(T):
    return THETA0 * np.exp(-H_FORM / (K_EV * T))


def diffusivity(T):
    return D0 * np.exp(-H_MOVE / (K_EV * T))


def permeation(T):
    return theta(T) * diffusivity(T)


def evaporation_flux(p_bar, T):
    """One-way flux for unit sticking, in nm^-2 s^-1."""
    return p_bar * P_STANDARD / np.sqrt(2*np.pi*mass_geo*const.k*T) * 1e-18


def surface_length(T):
    return N * permeation(T) / (STICK * evaporation_flux(p_interface(T), T))


def lifetime(L0, T):
    return (L0**2 + 2 * surface_length(T) * L0) / permeation(T)


# Element conservation fixes the solids consumed per emitted GeO.
# Rows: Ge atoms, O atoms. Columns: Ge solid, GeO2 solid.
ge_used, oxide_used = np.linalg.solve([[1., 1.], [0., 2.]], [1., 1.])
assert abs(ge_used - 0.5) < 1e-12 and abs(oxide_used - 0.5) < 1e-12

# Equilibrium pressures from minimum free energy in a sealed volume.
g1 = (H1 - T_EX * S1) / (K_EV * T_EX)
g2 = (H2 - T_EX * S2) / (K_EV * T_EX)


def free_energy_with_ge(log_p):
    p = np.exp(log_p)
    return p * (g1 + log_p - 1)


def free_energy_without_ge(log_p):
    p = np.exp(log_p)
    return p * (g2 + log_p - 1) + p / 2 * (np.log(p / 2) - 1)


for energy, formula in ((free_energy_with_ge, p_interface(T_EX)),
                        (free_energy_without_ge, p_without_ge(T_EX, 0.5))):
    found = minimize_scalar(energy, bounds=(-45, 0), method="bounded",
                            options={"xatol": 1e-9, "maxiter": 500})
    assert abs(found.x - np.log(formula)) < 1e-5

# Evaporation flux from the Maxwell distribution of normal velocity.
speed = np.sqrt(const.k * T_EX / mass_geo)
mean_out = quad(lambda x: x * np.exp(-x*x/2) / np.sqrt(2*np.pi), 0, 12)[0]
gas_density = p_interface(T_EX) * P_STANDARD / (const.k * T_EX)
flux_quad = gas_density * speed * mean_out * 1e-18
assert abs(flux_quad / evaporation_flux(p_interface(T_EX), T_EX) - 1) < 1e-7


def chain_flux(release, ambient, bias, n=300):
    """Steady flux of a hopping chain with D = L = interface value = 1.
    release: surface velocity; ambient: surface value in balance with gas;
    bias: potential energy drop across the film divided by kT."""
    ahead, back = n * np.exp(bias / (2*n)), n * np.exp(-bias / (2*n))
    matrix, source = np.zeros((n, n)), np.zeros(n)
    for i in range(n):
        matrix[i, i] += back
        if i == 0:
            source[i] += ahead
        else:
            matrix[i, i - 1] -= ahead
        if i < n - 1:
            matrix[i, i] += ahead
            matrix[i, i + 1] -= back
        else:
            matrix[i, i] += release
            source[i] += release * ambient
    value = np.linalg.solve(matrix, source)
    return release * (value[-1] - ambient), value


for release, ambient in ((0.5, 0.0), (4.0, 0.3), (50.0, 0.8), (3.0, 1.0)):
    flux, value = chain_flux(release, ambient, 0.0)
    assert abs(flux - (1 - ambient) / (1 + 1 / release)) < 1e-8
    assert value.max() <= 1 + 1e-9      # no supersaturation inside the film

FIELD_DROP = 0.1                        # V across the film; uniform field, no space charge
bias_ex = FIELD_DROP / (K_EV * T_EX)
field_factor = bias_ex / (1 - np.exp(-bias_ex))
# Finite release velocity 1e6 and finite hop length limit the agreement.
assert abs(chain_flux(1e6, 0.0, bias_ex)[0] / field_factor - 1) < 1e-4


def time_to_half(fraction, length_ratio, n=60):
    """Full diffusion equation in a film with a receding interface, which
    starts without deficiency. Unit: L0^2/D. length_ratio = Ls/L0."""
    h = 1.0 / n
    u = np.arange(n) * h

    def rate(t, state):
        y, L = np.append(state[:-1], 1.0), state[-1]
        slope_interface = (3*y[-1] - 4*y[-2] + y[-3]) / (2*h)
        L_rate = -fraction * slope_interface / ((2 + fraction) * L)
        ghost = y[1] - 2 * h * y[0] * L / length_ratio
        full = np.concatenate(([ghost], y))
        curve = (full[2:] - 2*full[1:-1] + full[:-2]) / h**2
        slope = (full[2:] - full[:-2]) / (2*h)
        return np.append(curve / L**2 + u * L_rate / L * slope, L_rate)

    def half(t, state):
        return state[-1] - 0.5
    half.terminal = True
    start = np.append(np.zeros(n), 1.0)
    run = solve_ivp(rate, (0, 3 / fraction), start, method="BDF",
                    events=half, rtol=1e-7, atol=1e-10)
    assert run.success and len(run.t_events[0]) == 1
    return run.t_events[0][0]


Ls_ex = surface_length(T_EX)
theta_ex = theta(T_EX)
storage_error = {}
for fraction, ratio in ((theta_ex, Ls_ex / L_EX), (0.01, 0.5), (0.1, 0.1)):
    quasi_steady = (0.75 + ratio) / fraction
    error = time_to_half(fraction, ratio) / quasi_steady - 1
    storage_error[fraction] = error
    assert abs(error) < fraction        # neglected terms are of this order


def ramp_end(L0):
    """End temperature by direct integration of thinning during heating."""
    def thinning(T, state):
        L = max(state[0], 0.0)
        return [-permeation(T) / (2 * RAMP * (L + surface_length(T)))]

    def gone(T, state):
        return state[0]
    gone.terminal = True
    run = solve_ivp(thinning, (550, 1200), [L0], events=gone,
                    max_step=1.0, rtol=1e-8, atol=1e-9)
    assert len(run.t_events[0]) == 1
    inside = run.y[0] > 1e-6
    flux = N * permeation(run.t) / (run.y[0] + surface_length(run.t))
    assert np.all(np.diff(flux[inside]) > 0)   # loss rises until the end
    return run.t_events[0][0]


def ramp_formula(L0):
    def balance(T):
        x = K_EV * T / E_TOTAL
        supplied = permeation(T) * x * T * (1 - 2*x) / RAMP
        return np.log(supplied / (L0**2 + 2 * surface_length(T) * L0))
    return brentq(balance, 550, 1200)


thicknesses = np.array([5.0, 10.0, 20.0, 40.0])
end_T = np.array([ramp_end(L0) for L0 in thicknesses])
end_formula = np.array([ramp_formula(L0) for L0 in thicknesses])
assert np.max(np.abs(end_T - end_formula)) < 1.0   # asymptotic formula
assert np.all(np.diff(end_T) > 0)
slope = np.polyfit(1 / end_T, np.log(thicknesses**2 / end_T**2), 1)[0]
apparent_energy = -slope * K_EV
assert abs(apparent_energy / E_TOTAL - 1) < 0.06   # Ls and 2kT/E neglected

# Worked example and neglected effects.
to_torr = P_STANDARD / const.torr
p_eq = p_interface(T_EX)
effusion_ratio = 0.5 * np.sqrt(mass_o2 / mass_geo)
p_alone = p_without_ge(T_EX, effusion_ratio)
flux_film = N * permeation(T_EX) / (L_EX + Ls_ex)
flux_alone = evaporation_flux(p_alone, T_EX)       # unit sticking: upper bound
assert flux_film > 10 * flux_alone
p_o2_interface = (k_decomposition(T_EX) / p_eq)**2
life = lifetime(L_EX, T_EX)
L_half_time = -Ls_ex + np.sqrt(Ls_ex**2 + (L_EX**2 + 2*Ls_ex*L_EX) / 2)
GAS_LAYER, GAS_D = 5.0e-3, 0.8e-4                  # m, m2/s
gas_drop = flux_film*1e18*const.k*T_EX*GAS_LAYER/(GAS_D*p_eq*P_STANDARD)
rate_10K = permeation(T_EX + 10) / permeation(T_EX)
energy_factor = np.exp(0.1 / (K_EV * T_EX))

print(f"Anneal temperature: {T_EX:.0f} K; film thickness: {L_EX:.0f} nm")
print(f"Oxide density input: {density_oxide:.1f} g/cm3")
print(f"GeO2 units per volume N: {N:.1f} nm^-3")
print(f"Ge atoms per volume, input: {N_GE:.0f} nm^-3")
print(f"Interface reaction per GeO: h1 = {H1:.2f} eV, s1 = {S1*1e3:.2f} meV/K")
print(f"GeO2 decomposition: h2 = {H2:.2f} eV, s2 = {S2*1e3:.2f} meV/K")
print(f"Deficiency: prefactor {THETA0:.0f}, formation energy {H_FORM:.1f} eV")
print(f"Diffusion: D0 = {D0:.1e} nm2/s, migration energy {H_MOVE:.1f} eV")
print(f"Sticking probability, input: {STICK:.1e}")
print(f"Ge and GeO2 used per GeO: {ge_used:.2f} and {oxide_used:.2f}")
print(f"GeO pressure with Ge: {p_eq*to_torr:.3e} Torr")
print(f"GeO pressure without Ge, vacuum: {p_alone*to_torr:.3e} Torr")
print(f"Pressure ratio with/without Ge: {p_eq/p_alone:.2e}")
print(f"O2 pressure set by interface: {p_o2_interface*to_torr:.2e} Torr")
p_in_o2 = k_decomposition(T_EX) * to_torr
print(f"GeO pressure over GeO2 in 1 bar O2: {p_in_o2:.2e} Torr")
print(f"Interface deficiency theta: {theta_ex:.3e}")
print(f"Diffusivity D: {diffusivity(T_EX):.1f} nm2/s")
print(f"Product theta*D: {permeation(T_EX):.3f} nm2/s")
print(f"Maximum surface flux, input sticking: "
      f"{STICK*evaporation_flux(p_eq, T_EX):.2f} nm^-2 s^-1")
print(f"Surface length Ls: {Ls_ex:.3f} nm")
print(f"Sticking at which Ls equals film thickness: {STICK*Ls_ex/L_EX:.2e}")
print(f"Initial steady GeO flux: {flux_film:.3f} nm^-2 s^-1")
print(f"Flux without Ge, unit sticking: {flux_alone:.4f} nm^-2 s^-1")
print(f"Flux ratio with/without Ge: {flux_film/flux_alone:.1f}")
print(f"Initial thinning rate: {flux_film*oxide_used/N:.4f} nm/s")
print(f"Film lifetime: {life:.1f} s = {life/60:.2f} min")
print(f"Thickness left at half the lifetime: {L_half_time:.2f} nm")
print(f"Substrate Ge consumed in full loss: {N*L_EX/N_GE:.2f} nm")
for T in (773.0, 823.0):
    print(f"Lifetime of {L_EX:.0f} nm film at {T:.0f} K: "
          f"{lifetime(L_EX, T):.0f} s")
print(f"Lifetime of 10 nm film at {T_EX:.0f} K: {lifetime(10, T_EX):.1f} s")
print(f"Heating rate: {RAMP:.1f} K/s")
for L0, T, Tf in zip(thicknesses, end_T, end_formula):
    print(f"Ramp end, {L0:.0f} nm: integrated {T:.1f} K, formula {Tf:.1f} K")
print(f"Apparent energy from ramp: {apparent_energy:.3f} eV; "
      f"input sum: {E_TOTAL:.2f} eV")
print(f"Diffusion start-up time L^2/(6D): "
      f"{L_EX**2/(6*diffusivity(T_EX)):.3f} s")
print(f"Storage error in time to half thickness: "
      f"{100*storage_error[theta_ex]:.4f} %")
print(f"Same error for theta = 0.1, Ls/L0 = 0.1: "
      f"{100*storage_error[0.1]:.2f} %")
print(f"Gas layer inputs: {GAS_LAYER*1e3:.0f} mm, {GAS_D*1e4:.1f} cm2/s")
print(f"Gas-layer resistance / film resistance: {gas_drop:.3f}")
print(f"Flux factor, charge +e, uniform field, {FIELD_DROP:.1f} V drop: {field_factor:.2f}")
print(f"Rate factor for 10 K higher temperature: {rate_10K:.2f}")
print(f"Rate factor for 0.1 eV error in energy: {energy_factor:.2f}")
print(f"Interface supersaturation after quench to 673 K: "
      f"{theta_ex/theta(673.0):.1f}")
print("finished without a failed check")
```

It prints:

```
Anneal temperature: 873 K; film thickness: 20 nm
Oxide density input: 3.6 g/cm3
GeO2 units per volume N: 20.7 nm^-3
Ge atoms per volume, input: 44 nm^-3
Interface reaction per GeO: h1 = 2.40 eV, s1 = 1.95 meV/K
GeO2 decomposition: h2 = 5.30 eV, s2 = 2.90 meV/K
Deficiency: prefactor 50, formation energy 0.8 eV
Diffusion: D0 = 1.0e+11 nm2/s, migration energy 1.4 eV
Sticking probability, input: 1.0e-03
Ge and GeO2 used per GeO: 0.50 and 0.50
GeO pressure with Ge: 7.041e-02 Torr
GeO pressure without Ge, vacuum: 2.483e-08 Torr
Pressure ratio with/without Ge: 2.84e+06
O2 pressure set by interface: 9.28e-22 Torr
GeO pressure over GeO2 in 1 bar O2: 7.83e-14 Torr
Interface deficiency theta: 1.204e-03
Diffusivity D: 827.7 nm2/s
Product theta*D: 0.997 nm2/s
Maximum surface flux, input sticking: 88.91 nm^-2 s^-1
Surface length Ls: 0.232 nm
Sticking at which Ls equals film thickness: 1.16e-05
Initial steady GeO flux: 1.021 nm^-2 s^-1
Flux without Ge, unit sticking: 0.0314 nm^-2 s^-1
Flux ratio with/without Ge: 32.5
Initial thinning rate: 0.0246 nm/s
Film lifetime: 410.7 s = 6.85 min
Thickness left at half the lifetime: 14.08 nm
Substrate Ge consumed in full loss: 9.42 nm
Lifetime of 20 nm film at 773 K: 18187 s
Lifetime of 20 nm film at 823 K: 2435 s
Lifetime of 10 nm film at 873 K: 105.0 s
Heating rate: 0.5 K/s
Ramp end, 5 nm: integrated 853.7 K, formula 853.7 K
Ramp end, 10 nm: integrated 891.0 K, formula 891.1 K
Ramp end, 20 nm: integrated 932.4 K, formula 932.6 K
Ramp end, 40 nm: integrated 978.2 K, formula 978.5 K
Apparent energy from ramp: 2.245 eV; input sum: 2.20 eV
Diffusion start-up time L^2/(6D): 0.081 s
Storage error in time to half thickness: -0.0140 %
Same error for theta = 0.1, Ls/L0 = 0.1: -1.40 %
Gas layer inputs: 5 mm, 0.8 cm2/s
Gas-layer resistance / film resistance: 0.082
Flux factor, charge +e, uniform field, 0.1 V drop: 1.81
Rate factor for 10 K higher temperature: 1.39
Rate factor for 0.1 eV error in energy: 3.78
Interface supersaturation after quench to 673 K: 23.6
finished without a failed check
```
